# Mean Desorption Residence Time of a Weakly Bound Atom: verification in Python

```python
"""Mean desorption residence time: tau = t0 * exp(E / kT).

E  : adsorption energy from the well bottom (eV)
T  : wall temperature (K);  kT : thermal energy (eV)
t0 : effective time between escape attempts (s)
The law is tested by random sampling of a thermal oscillator and by an
equilibrium flux integral. Neglected effects are then sized for oxygen
atoms on a silica-like plasma reactor wall (rough typical parameters).
Recombination is taken as a limiting case in which every meeting of two
adsorbed atoms forms a molecule. On real silica far fewer atoms recombine,
so the lifetimes with recombination are not estimates of the stay there.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive

# Given data
E = 0.50
T = 300.0
t0 = 1e-13
kT = const.k * T / const.e
barrier_ratio = E / kT


def residence_time(energy_eV, temperature_K):
    return t0 * math.exp(energy_eV * const.e / (const.k * temperature_K))


tau = residence_time(E, T)
assert abs(tau - 25e-6) < 0.5e-6

# Sampled attempts: a lower barrier makes escapes frequent enough to count
test_ratio = 5.0
rng = np.random.default_rng(7)
n_attempts = 4_000_000
energy = 0.5 * (rng.standard_normal(n_attempts)**2
                + rng.standard_normal(n_attempts)**2)
waits = np.diff(np.flatnonzero(energy > test_ratio))
sampled_mean = waits.mean()
sampled_survival = np.mean(waits > sampled_mean)
assert abs(sampled_mean / math.exp(test_ratio) - 1) < 0.03
assert abs(sampled_survival - math.exp(-1)) < 0.02

# Flux out of a truncated harmonic well, in units of angular frequency
edge = math.sqrt(2 * barrier_ratio)
population = quad(lambda x: math.exp(-x*x/2), -10, edge, points=[0])[0]
mean_outward_speed = quad(
    lambda v: v * math.exp(-v*v/2) / math.sqrt(2*math.pi), 0, 12)[0]
flux_rate = mean_outward_speed * math.exp(-edge**2/2) / population
tau_flux = t0 / (2 * math.pi * flux_rate)
assert abs(tau_flux / tau - 1) < 1e-6

# Anharmonic well: Morse configuration integral over harmonic one
morse = quad(lambda u: math.exp(-barrier_ratio*(1-math.exp(-u))**2),
             -3, 10, points=[0, 1], limit=200)[0]
morse_factor = morse / math.sqrt(math.pi / barrier_ratio)
# The remainder is of second order in kT/E
assert abs(morse_factor - (1 + 0.5/barrier_ratio)) < 2/barrier_ratio**2

# Quantum oscillator levels: explicit sums against closed forms
u = const.h / (t0 * const.k * T)
levels = np.arange(200)
sum_from_bottom = np.exp(-(levels + 0.5) * u).sum()
sum_from_ground = np.exp(-levels * u).sum()
time_unit = const.h / (const.k * T)
tau_bottom = time_unit * math.exp(barrier_ratio) * sum_from_bottom
tau_ground = time_unit * math.exp(barrier_ratio) * sum_from_ground
quantum_rate_factor = 2 * math.sinh(u/2) / u
assert abs(tau / tau_bottom / quantum_rate_factor - 1) < 1e-9
assert abs(tau_ground * (1-math.exp(-u))
           / (time_unit*math.exp(barrier_ratio)) - 1) < 1e-9

# Sideways confinement by a cosine corrugation along two axes
hop_barrier = 0.25
site_area = 0.1e-18
spacing = math.sqrt(site_area)
b = hop_barrier / (2 * kT)
axis_fraction = quad(
    lambda s: math.exp(-b*(1-math.cos(2*math.pi*s))), -0.5, 0.5,
    points=[0])[0]
area_ratio = 1 / axis_fraction**2
assert abs(area_ratio * ive(0, b)**2 - 1) < 1e-7

# Arrival of gas atoms at one site
mass = 15.999 * const.atomic_mass
gas_density = 1e20
mean_speed = math.sqrt(8 * const.k * T / (math.pi * mass))
thermal_speed = math.sqrt(const.k * T / mass)
flux = gas_density * mean_speed / 4
assert abs(flux / (gas_density*thermal_speed*mean_outward_speed) - 1) < 1e-6
arrival = flux * site_area
ion_flux = 1e19
ion_hits = ion_flux * site_area * tau

# Total hop rate to four neighbours, compared with a flux calculation
hop_rate = math.exp(-hop_barrier / kT) / t0
hop_rate_flux = (4 * thermal_speed * mean_outward_speed
                 * math.exp(-hop_barrier/kT) / (spacing*axis_fraction))
assert abs(hop_rate_flux / hop_rate - 1) < 0.25

# Mean-field coverage when each meeting of two adatoms removes both
theta = ((-1/tau + math.sqrt(1/tau**2 + 8*hop_rate*arrival))
         / (4*hop_rate))
life_mean_field = theta / arrival


def simulate_lattice(side=200, warmup=300, total_arrivals=2800):
    """Return mean surface lifetime and fraction lost by desorption."""
    rand = random.Random(11).random
    n_sites = side * side
    arrival_all = arrival * n_sites
    desorb = 1 / tau
    per_atom = hop_rate + desorb
    position, occupied = [], {}
    arrivals = accepted = desorbed = 0
    atom_time = elapsed = 0.0

    def remove(index):
        del occupied[position[index]]
        last = position.pop()
        if index < len(position):
            position[index] = last
            occupied[last] = index

    while arrivals < total_arrivals:
        n = len(position)
        total = arrival_all + n * per_atom
        r = rand() * total
        counting = arrivals >= warmup
        if counting:
            atom_time += n / total
            elapsed += 1 / total
        if r < arrival_all or n == 0:
            arrivals += 1
            site = int(rand() * n_sites)
            if site not in occupied:
                occupied[site] = n
                position.append(site)
                accepted += counting
            continue
        r -= arrival_all
        i = min(int(r / per_atom), n - 1)
        r -= i * per_atom
        if r < desorb:
            remove(i)
            desorbed += counting
            continue
        direction = min(int(4 * (r-desorb) / hop_rate), 3)
        row, col = divmod(position[i], side)
        if direction == 0:
            row = (row + 1) % side
        elif direction == 1:
            row = (row - 1) % side
        elif direction == 2:
            col = (col + 1) % side
        else:
            col = (col - 1) % side
        target = row * side + col
        if target in occupied:
            j = occupied[target]
            remove(max(i, j))
            remove(min(i, j))
        else:
            del occupied[position[i]]
            position[i] = target
            occupied[target] = i
    lifetime = atom_time / elapsed / arrival_all
    return lifetime, desorbed / accepted


life_lattice, desorbed_fraction = simulate_lattice()
# Mean field ignores repeated visits to the same sites in two dimensions
assert 1.0 < life_lattice / life_mean_field < 2.5
# About one hundred desorptions are counted, hence the wide tolerance
assert abs(desorbed_fraction / (life_lattice/tau) - 1) < 0.4
assert life_lattice < 0.2 * tau

print(f"Adsorption energy E = {E:.2f} eV")
print(f"Wall temperature T = {T:.0f} K")
print(f"Attempt time t0 = {t0:.1e} s")
print(f"Thermal energy kT = {kT:.6f} eV")
print(f"E/kT = {barrier_ratio:.4f}")
print(f"Mean number of attempts exp(E/kT) = {math.exp(barrier_ratio):.4e}")
print(f"Success chance per attempt = {math.exp(-barrier_ratio):.4e}")
print(f"Residence time tau = {tau*1e6:.2f} microseconds")
print(f"Desorption rate 1/tau = {1/tau:.4e} per s")
print(f"tau from flux integral = {tau_flux*1e6:.2f} microseconds")
print(f"Energy for exactly 25 microseconds = {kT*math.log(25e-6/t0):.5f} eV")
print(f"Sampling test: barrier/kT = {test_ratio:.1f}")
print(f"Sampling test: mean attempts, sampled = {sampled_mean:.1f}")
print(f"Sampling test: mean attempts, formula = {math.exp(test_ratio):.1f}")
print(f"Sampling test: fraction outlasting mean = {sampled_survival:.3f}")
print(f"Exponential law: fraction outlasting mean = {math.exp(-1):.3f}")
print(f"tau at E + 0.05 eV = {residence_time(E+0.05, T)*1e6:.1f} microseconds")
print(f"Factor in tau for +0.05 eV = {residence_time(E+0.05, T)/tau:.2f}")
print(f"tau at T + 10 K = {residence_time(E, T+10)*1e6:.2f} microseconds")
print(f"Factor in tau for +10 K = {residence_time(E, T+10)/tau:.3f}")
print(f"Morse factor in tau, quadrature = {morse_factor:.4f}")
print(f"Morse factor, first order = {1+0.5/barrier_ratio:.4f}")
print(f"Quantum parameter u = h/(t0 kT) = {u:.3f}")
print(f"Quantum factor in rate, E from bottom = {quantum_rate_factor:.3f}")
print(f"Quantum tau, E from bottom = {tau_bottom*1e6:.1f} microseconds")
print(f"Quantum tau, E from ground level = {tau_ground*1e6:.1f} microseconds")
print(f"Hopping barrier B = {hop_barrier:.2f} eV")
print(f"Corrugation parameter b = B/(2kT) = {b:.3f}")
print(f"Sideways area ratio = {area_ratio:.1f}")
print(f"tau divided by area ratio = {tau/area_ratio*1e6:.2f} microseconds")
print(f"O atom density = {gas_density*1e-6:.1e} per cm3")
print(f"Site area = {site_area*1e18:.2f} nm2")
print(f"Mean O atom speed = {mean_speed:.0f} m/s")
print(f"O atom flux = {flux*1e-4:.3e} per cm2 per s")
print(f"Arrivals per site = {arrival:.0f} per s")
print(f"Arrivals per site during tau = {arrival*tau:.4f}")
print(f"Ion flux = {ion_flux*1e-4:.1e} per cm2 per s")
print(f"Ion hits per site during tau = {ion_hits:.2e}")
print(f"Total hop rate, simple law = {hop_rate:.3e} per s")
print(f"Total hop rate, flux calculation = {hop_rate_flux:.3e} per s")
print(f"Hops during tau = {hop_rate*tau:.0f}")
print(f"Mean-field coverage with recombination = {theta:.3e}")
print(f"Mean-field lifetime = {life_mean_field*1e6:.2f} microseconds")
print(f"Lattice lifetime = {life_lattice*1e6:.2f} microseconds")
print(f"Lattice lifetime / tau = {life_lattice/tau:.3f}")
print(f"Lattice fraction lost by desorption = {desorbed_fraction:.3f}")
print("finished without a failed check")
```

Running it gives:

```
Adsorption energy E = 0.50 eV
Wall temperature T = 300 K
Attempt time t0 = 1.0e-13 s
Thermal energy kT = 0.025852 eV
E/kT = 19.3409
Mean number of attempts exp(E/kT) = 2.5097e+08
Success chance per attempt = 3.9845e-09
Residence time tau = 25.10 microseconds
Desorption rate 1/tau = 3.9845e+04 per s
tau from flux integral = 25.10 microseconds
Energy for exactly 25 microseconds = 0.49990 eV
Sampling test: barrier/kT = 5.0
Sampling test: mean attempts, sampled = 149.0
Sampling test: mean attempts, formula = 148.4
Sampling test: fraction outlasting mean = 0.367
Exponential law: fraction outlasting mean = 0.368
tau at E + 0.05 eV = 173.6 microseconds
Factor in tau for +0.05 eV = 6.92
tau at T + 10 K = 13.45 microseconds
Factor in tau for +10 K = 0.536
Morse factor in tau, quadrature = 1.0282
Morse factor, first order = 1.0259
Quantum parameter u = h/(t0 kT) = 1.600
Quantum factor in rate, E from bottom = 1.110
Quantum tau, E from bottom = 22.6 microseconds
Quantum tau, E from ground level = 50.3 microseconds
Hopping barrier B = 0.25 eV
Corrugation parameter b = B/(2kT) = 4.835
Sideways area ratio = 28.6
tau divided by area ratio = 0.88 microseconds
O atom density = 1.0e+14 per cm3
Site area = 0.10 nm2
Mean O atom speed = 630 m/s
O atom flux = 1.575e+18 per cm2 per s
Arrivals per site = 1575 per s
Arrivals per site during tau = 0.0395
Ion flux = 1.0e+15 per cm2 per s
Ion hits per site during tau = 2.51e-05
Total hop rate, simple law = 6.312e+08 per s
Total hop rate, flux calculation = 6.731e+08 per s
Hops during tau = 15842
Mean-field coverage with recombination = 1.101e-03
Mean-field lifetime = 0.70 microseconds
Lattice lifetime = 1.11 microseconds
Lattice lifetime / tau = 0.044
Lattice fraction lost by desorption = 0.048
finished without a failed check
```
